\section*{Why the exact total energy is piecewise linear in electron number}

\section{What symmetry and dimensions fix}

An electronic system with fixed nuclei has a Hamiltonian $H$ that commutes with the electron number operator $n$. Let $E_M$ be its lowest energy with $M$ electrons. We want an energy $E(N)$ for a mean number $N=J+\omega$, with $J$ an integer and $0\le\omega\le1$. At zero temperature it is defined by
\begin{equation}
E(N)=\inf_\Gamma\{\mathrm{Tr}\,\Gamma H:\ \Gamma\ge0,\ \mathrm{Tr}\,\Gamma=1,\ \mathrm{Tr}\,\Gamma n=N\},
\label{def}
\end{equation}
where $\Gamma$ is a density matrix on Fock space, the space that holds all electron numbers together.

Suppose that $E(J+\omega)$ depends on $H$ through $E_J$ and $E_{J+1}$ alone. Its form then follows without further calculation. Replace $H$ by $H'=H-a-bn$. Every admissible $\Gamma$ has the same trace and the same mean number, so
\begin{equation}
E'(N)=E(N)-a-bN .
\end{equation}
Choose $b=E_{J+1}-E_J$ and $a=E_J-bJ$, which makes $E'_J=E'_{J+1}=0$. Now $E'(J+\omega)$ is an energy built from two energies that are both zero. Multiplying $H'$ by $\lambda>0$ multiplies $E'$ by $\lambda$ but leaves the two zeros unchanged, so $E'=\lambda E'$ and $E'=0$. Therefore
\begin{equation}
E(J+\omega)=a+b(J+\omega)=(1-\omega)E_J+\omega E_{J+1}.
\label{line}
\end{equation}

The physics lies in the supposition that no other $E_M$ enters. It needs a condition on the integer energies, which the simplest case reveals. The argument also shows what temperature can do: $kT$ is a further energy, so a term $kT\,\phi(\omega)$ becomes possible.

\section{One orbital}

Take one orbital of energy $\varepsilon$ that holds up to two electrons, with repulsion $U$ when it is full:
\begin{equation}
E_0=0,\qquad E_1=\varepsilon,\qquad E_2=2\varepsilon+U .
\end{equation}
Let $p_M$ be the probability of finding $M$ electrons. The constraints are $p_0+p_1+p_2=1$ and $p_1+2p_2=N$. Eliminating $p_1=N-2p_2$ gives the energy
\begin{equation}
p_1\varepsilon+p_2(2\varepsilon+U)=\varepsilon N+Up_2 .
\end{equation}
One free number, $p_2$, remains. Since $p_1\ge0$, we need $p_2\le N/2$. Since $p_0=1-N+p_2\ge0$, we need $p_2\ge N-1$, and also $p_2\ge0$.

For $U>0$ the smallest allowed $p_2$ wins:
\begin{equation}
E(N)=\begin{cases}\varepsilon N, & 0\le N\le1,\\ \varepsilon N+U(N-1), & 1\le N\le2.\end{cases}
\end{equation}
These are two straight pieces with a kink of size $U$ at $N=1$. In the limit $U\to0$ the kink closes and one line is left. For $U<0$ the largest allowed value, $p_2=N/2$, wins, and $E(N)=(\varepsilon+U/2)N$ runs straight from $E_0$ to $E_2$, passing below $E_1$. The deciding quantity is the second difference $E_2+E_0-2E_1=U$.

\section{Any number-conserving Hamiltonian}

The condition suggested by this case is convexity,
\begin{equation}
\Delta_M\ge\Delta_{M-1}\ \text{for all } M,\qquad \Delta_M=E_{M+1}-E_M .
\label{convex}
\end{equation}
It says that each further electron is bound no more strongly than the one before. It is an assumption here, not a consequence drawn from the Coulomb interaction.

\subsection{Reduction to weights}

Let $P_M$ project on the states with $M$ electrons. Because $H$ commutes with $n$, $P_KHP_M=0$ for $K\ne M$, and
\begin{equation}
\mathrm{Tr}\,\Gamma H=\sum_{M,K}\mathrm{Tr}(P_M\Gamma P_KH)=\sum_M\mathrm{Tr}(P_M\Gamma P_MH).
\end{equation}
Coherences between different electron numbers drop out, and they drop out of $\mathrm{Tr}\,\Gamma n$ for the same reason. With $p_M=\mathrm{Tr}\,P_M\Gamma$, and since $H$ is at least $E_M$ in sector $M$,
\begin{equation}
\mathrm{Tr}\,\Gamma H\ge\sum_Mp_ME_M,\quad \sum_Mp_M=1,\quad \sum_MMp_M=N .
\label{weights}
\end{equation}

\subsection{Upper bound}

Mix a ground state of $J$ electrons with weight $1-\omega$ and one of $J+1$ electrons with weight $\omega$. The mean number is $(1-\omega)J+\omega(J+1)=J+\omega$, and the energy is the right side of (\ref{line}). If an infimum $E_M$ is not attained, states within $\eta$ of it give the same bound plus $\eta$, and $\eta$ can be made as small as we like. So $E(J+\omega)\le(1-\omega)E_J+\omega E_{J+1}$.

\subsection{Lower bound}

Set $\mu=\Delta_J$. For $M>J$, convexity gives
\begin{equation}
E_M-E_J=\sum_{K=J}^{M-1}\Delta_K\ge(M-J)\mu ,
\end{equation}
because every term is at least $\Delta_J$. For $M<J$,
\begin{equation}
E_J-E_M=\sum_{K=M}^{J-1}\Delta_K\le(J-M)\mu ,
\end{equation}
because every term is at most $\Delta_J$. Both cases say
\begin{equation}
E_M\ge E_J+\mu(M-J)\quad\text{for every }M .
\label{support}
\end{equation}
Multiply by $p_M$, sum, and use (\ref{weights}):
\begin{equation}
\mathrm{Tr}\,\Gamma H\ge E_J+\mu(N-J)=E_J+\omega(E_{J+1}-E_J).
\end{equation}
This holds for every admissible $\Gamma$ and equals the upper bound, which proves (\ref{line}).

Convexity is also necessary if (\ref{line}) is to hold on every segment. If $E_{J-1}+E_{J+1}<2E_J$, an equal mixture of $J-1$ and $J+1$ has mean number $J$ and energy below $E_J$. In general, minimizing the sum in (\ref{weights}) gives the lower convex hull of the points $(M,E_M)$.

\subsection{A cluster small enough for direct minimization}

Two orbitals with spin have 16 Fock states. Take
\begin{align}
H={}&\sum_{i=1}^2(\varepsilon_in_i+U_in_{i\uparrow}n_{i\downarrow})+Vn_1n_2\nonumber\\
&-t\sum_s(c^\dagger_{1s}c_{2s}+c^\dagger_{2s}c_{1s}),
\end{align}
with $\varepsilon_i=0.3,\,0.6$, $U_i=0.5,\,0.8$, $V=0.1$ and $t=0.4$, all in eV. Diagonalization in each sector gives $E_0,\dots,E_4=0,\ 0.0228,\ 0.3673,\ 1.7,\ 3.5$ eV. The differences $0.0228,\ 0.3445,\ 1.3327,\ 1.8$ eV increase, so the energies are convex.

Definition (\ref{def}) can be minimized without first reducing it to weights. Write $\Gamma=AA^T/\mathrm{Tr}\,AA^T$ with a real $16\times4$ matrix $A$, which allows number coherences, and minimize by sequential quadratic programming at fixed mean number. At $N=1.5$ the search gives $0.19504$ eV, and the line gives $(0.0228+0.3673)/2=0.1950$ eV. At $N=2.7$ the search gives $1.3002$ eV, and the line gives $0.3\times0.3673+0.7\times1.7=1.3002$ eV.

\section{The limit of zero temperature}

The ensemble in (\ref{def}) should be what a grand-canonical system becomes when it is cooled. Take a finite orbital space with Fock dimension $D$; for an atom in unbounded space the partition function diverges. Measure entropy in units of $k$, $S=-\mathrm{Tr}\,\Gamma\ln\Gamma$, and define
\begin{equation}
F(T,N)=\min_\Gamma(\mathrm{Tr}\,\Gamma H-kT\,S)
\end{equation}
under the constraints of (\ref{def}).

For two density matrices $\Gamma$ and $G$ with eigenvalues $\gamma_i$, $g_j$ and squared eigenvector overlaps $w_{ij}$, the inequality $x\ln(x/y)\ge x-y$ gives
\begin{equation}
\mathrm{Tr}\,\Gamma(\ln\Gamma-\ln G)=\sum_{ij}w_{ij}\gamma_i\ln\frac{\gamma_i}{g_j}\ge\sum_{ij}w_{ij}(\gamma_i-g_j)=0 .
\label{klein}
\end{equation}
First use $G=e^{-(H-\mu n)/kT}/Z$, with $\mu$ chosen so that its mean number is $N$. Such a $\mu$ exists for $N$ strictly between zero and full occupation, because the mean number rises continuously between these limits as $\mu$ runs from $-\infty$ to $\infty$. Inserting $\ln G=-(H-\mu n)/kT-\ln Z$ in (\ref{klein}) and multiplying by $kT$ gives
\begin{equation}
\mathrm{Tr}\,\Gamma H-kT\,S\ge\mu N-kT\ln Z ,
\end{equation}
with equality for $\Gamma=G$. The minimizer is the grand-canonical state.

Next use $G=1/D$ in (\ref{klein}), which gives $S\le\ln D$. Since also $S\ge0$,
\begin{equation}
E(N)-kT\ln D\le F(T,N)\le E(N),
\end{equation}
and $F\to E$ as $T\to0$. The mean energy $\langle H\rangle=F+kT\,S$ lies between $E$ and $E+kT\ln D$, so it has the same limit.

At low temperature and $0<\omega<1$, with strict convexity at $J$ and $J+1$, only the ground levels of $J$ and $J+1$, with degeneracies $g_J$ and $g_{J+1}$, keep appreciable weight. Their ratio is
\begin{equation}
\frac{\omega}{1-\omega}=\frac{g_{J+1}}{g_J}\,e^{-(E_{J+1}-E_J-\mu)/kT},
\end{equation}
and taking the logarithm gives
\begin{equation}
\mu=E_{J+1}-E_J+kT\ln\frac{\omega g_J}{(1-\omega)g_{J+1}} .
\label{mu}
\end{equation}
Each degenerate state of $J$ has probability $(1-\omega)/g_J$, and each of $J+1$ has $\omega/g_{J+1}$. The leading thermal term is therefore
\begin{equation}
F-E=kT\Big[(1-\omega)\ln\frac{1-\omega}{g_J}+\omega\ln\frac{\omega}{g_{J+1}}\Big],
\label{phi}
\end{equation}
which has the form $kT\,\phi(\omega)$ anticipated at the start.

For the cluster at $N=1.5$ the one-electron ground level is a spin doublet and the two-electron one a singlet, so (\ref{phi}) is $-\tfrac32kT\ln2=-1.04\,kT$. At $kT=0.004$ eV the full 16-state calculation gives $-0.00416$ eV, in agreement; the lower bound is $-0.0111$ eV. At $kT=0.1$ eV it gives $-0.1048$ eV against $-0.1040$ eV. The small excess comes from the states that (\ref{phi}) omits.

\section{Slopes and a Coulomb system}

With the ionization energy $I=E_{J-1}-E_J$ and the electron affinity $A=E_J-E_{J+1}$, the slopes on the two sides of the integer $J$ are
\begin{equation}
\frac{dE}{dN}\Big|_{J^-}=-I,\qquad \frac{dE}{dN}\Big|_{J^+}=-A .
\end{equation}
The slope jumps by $I-A$, which convexity makes non-negative.

A silicon atom provides a Coulomb case. Freeze the ten-electron core in its Hartree--Fock state for Si$^{4+}$, use the cc-pVDZ basis, and treat the valence electrons by full configuration interaction in the remaining 13 orbitals. Relative to Si$^{4+}$, the energies for $0$ to $5$ valence electrons are $0,\ -44.57,\ -77.71,\ -93.80,\ -101.75,\ -102.48$ eV. Successive differences are $-44.57,\ -33.14,\ -16.09,\ -7.95,\ -0.73$ eV. They increase, so these six energies are convex. At the neutral atom $I=7.95$ eV, $A=0.73$ eV and the slope jumps by $7.22$ eV. Core response and relativity are left out and the basis is incomplete, so these are not measured values.

If an atom cannot bind a further electron, that electron can be taken far away at vanishing cost. The infimum then gives $E_{J+1}=E_J$, and the line beyond $J$ is flat. A finite basis cannot represent this escape and may give a positive slope instead.

\section{What a fractional number means}

Take two identical, distant centres that share $2J+1$ electrons. If one holds $k\le J$, the other holds $2J+1-k$. Applying (\ref{support}) to both, with $\mu=\Delta_J$,
\begin{equation}
E_k+E_{2J+1-k}\ge2E_J+\mu(k+2J+1-k-2J)=E_J+E_{J+1}.
\end{equation}
The split $J,\,J+1$ is therefore a ground state, and so is its mirror image. If the convexity is strict at $J$ and $J+1$, every other split lies higher. Leaving aside spin and orbital degeneracy of the ground levels, weak tunnelling combines these two with equal weights,
\begin{equation}
|\Psi\rangle=\frac{|J\rangle_A|J+1\rangle_B\pm|J+1\rangle_A|J\rangle_B}{\sqrt2}.
\end{equation}
Tracing out $B$ removes the cross terms, because its states $|J\rangle$ and $|J+1\rangle$ are orthogonal. Centre $A$ is left in an equal mixture of $J$ and $J+1$, with mean number $J+\tfrac12$. The energy per centre is $(E_J+E_{J+1})/2=E(J+\tfrac12)$. The half electron is a statement about probabilities; each number measurement finds an integer.

\section{A defect whose lattice relaxes}

Let the nuclei now be classical and free to settle separately in each charge state. An ensemble also carries a distribution of geometries, but each member with $M$ electrons still has at least the relaxed energy $\min_xE_M(x)$. The proof goes through with relaxed energies in place of $E_M$, provided that these are convex.

For one orbital coupled to a dimensionless lattice coordinate $x$, take
\begin{equation}
E_M(x)=eM+\frac{U_0}{2}M(M-1)+W\Big(\frac{x^2}{2}-Mx\Big).
\end{equation}
Setting the $x$ derivative to zero gives $x=M$ and a relaxation energy $-WM^2/2$. Hence
\begin{align}
E_0&=0,\quad E_1=e-\tfrac12W,\quad E_2=2e+U_0-2W,\\
U_{\mathrm{eff}}&=E_2+E_0-2E_1=U_0-W .
\end{align}

The values $e=0.5$, $U_0=0.9$ and $W=0.4$ eV give $E_1=0.5-0.2=0.3$ eV and $E_2=1.0+0.9-0.8=1.1$ eV. Electron energies are counted from the silicon valence band edge. The levels, $E_1-E_0=0.3$ eV and $E_2-E_1=0.8$ eV, are the Fermi energies at which $E_M-\mu M$ is equal for neighbouring charge states. They place the model in the regime of a silicon dangling bond at the Si/SiO$_2$ interface, which is neutral with one electron. Its $+/0$ and $0/-$ levels lie, roughly, at these heights in a gap of about $1.1$ eV.

At $N=1.5$ the energy is $(0.3+1.1)/2=0.7$ eV, and at $N=1.75$ it is $0.25\times0.3+0.75\times1.1=0.9$ eV. With the bands included, a hole at the valence edge costs nothing and an electron beyond the second enters the conduction band at $1.1$ eV. The slopes $0,\ 0.3,\ 0.8,\ 1.1$ eV still increase, so the bands do not disturb the two defect segments.

\subsection{When relaxation wins}

Raise $W$ to $1.2$ eV with $e$ and $U_0$ held fixed. Then $E_1=-0.1$ eV, $E_2=-0.5$ eV and $U_{\mathrm{eff}}=-0.3$ eV. At $N=1$ the ensemble is half empty and half doubly occupied, with energy $-0.25$ eV, which is $0.15$ eV below $E_1$. The energy is still piecewise linear, but its segment runs from $0$ to $2$ and skips the singly occupied state. This is a negative-$U$ centre, treated here without the bands. Its pair level, $(E_2-E_0)/2=-0.25$ eV, lies below the valence band edge, so with these values a centre in silicon would stay doubly occupied. A larger $e$ would move the level into the gap without changing $U_{\mathrm{eff}}$.

\subsection{What a curved energy does to the levels}

An approximate energy may be right at the integers and curved between them. The parabola through the three integer energies of the first case is
\begin{equation}
P(N)=E_1N+\tfrac12U_{\mathrm{eff}}N(N-1).
\end{equation}
Its second derivative is $U_{\mathrm{eff}}$, and its difference from the line vanishes at both ends of a segment, so
\begin{equation}
P(J+\omega)-E(J+\omega)=-\tfrac12U_{\mathrm{eff}}\,\omega(1-\omega).
\end{equation}
At $N=1.5$ this is $-0.5/8=-0.0625$ eV. The slope $P'(N)=E_1+U_{\mathrm{eff}}(N-\tfrac12)$ is $0.55$ eV at $N=1$ and $1.05$ eV at $N=2$. The true slope between them is $0.8$ eV, so the end slopes are wrong by $\mp0.25$ eV, half of $U_{\mathrm{eff}}$.

This matters for levels read from one-electron energies. In Kohn--Sham theory with an explicit density functional, the energy is stationary under changes of the normalized orbitals $\varphi_i$ and of the relaxed nuclear positions, so its derivative with respect to an occupation $f_i$ is the explicit one. Since the density is $\sum_if_i|\varphi_i|^2$, that derivative is the expectation value of the one-electron Hamiltonian in $\varphi_i$, which is its eigenvalue. For the parabola, the defect eigenvalue at either integer end of the segment therefore misses the transition level by $0.25$ eV, although both total energies are right. At $N=1.5$ the two agree.

Removing the electronic curvature would not remove the miss, because such a calculation has one geometry, not one for each charge state. The parabola is $E_M(x)$ with $M$ replaced by $N$ and minimized over a single $x$. An energy that is exactly linear at each fixed $x$ has the slope $E_2(x)-E_1(x)=e+U_0-Wx$ on this segment, which is $1.0$ eV at $x=1$ and $0.6$ eV at $x=2$. These vertical slopes miss the relaxed level by $\pm W/2=\pm0.2$ eV.

\section{The interface at working temperature}

Here $g_0,g_1,g_2=1,2,1$, the bands are left out, and the lattice is held at its minimum in each charge state. Thermal motion about the minimum would add the same energy and the same free energy to every charge state, because the stiffness $W$ is the same, so it changes neither $\mu$ nor the probabilities. Its potential energy, $kT/2$ or $0.013$ eV at $300$ K, is left out of the energies below. At $300$ K, $kT=0.0259$ eV, and (\ref{mu}) at $N=1.5$ gives $\mu=0.8+0.0259\ln2=0.818$ eV; at $400$ K it is $0.824$ eV. The free energy lies $0.027$ and $0.036$ eV below the line. The mean energy of the centre alone departs from it by less than $10^{-7}$ eV, since the third charge state is almost absent. Band states change this: each state at the conduction edge is occupied with probability about $e^{-(1.1\,\mathrm{eV}-\mu)/kT}$ and costs $0.3$ eV more than the $0/-$ level, so two such states add $10^{-5}$ eV at $300$ K and $2\times10^{-4}$ eV at $400$ K.

In the mean energy of the centre alone, the kink at $N=1$ is rounded more. There $p_0=p_2$, which requires $\mu=(E_2-E_0)/2=0.55$ eV, and
\begin{equation}
\frac{p_2}{p_1}=\tfrac12e^{-(E_2-E_1-\mu)/kT}=\tfrac12e^{-U_{\mathrm{eff}}/2kT}.
\end{equation}
This gives $p_2=3.2\times10^{-5}$ at $300$ K and $3.5\times10^{-4}$ at $400$ K. The mean energy rises by $p_2U_{\mathrm{eff}}$, or $1.6\times10^{-5}$ and $1.8\times10^{-4}$ eV.

Real interfaces break the assumption of an isolated centre. For a rough density of $10^{12}$ cm$^{-2}$ the spacing is $10$ nm. A charge on the boundary sees the mean of the relative permittivities, $(11.7+3.9)/2=7.8$, because the same radial field carries its flux into both half-spaces. One charged neighbour then shifts a level by about $0.02$ eV, without carrier screening. The unscreened sum over many charged neighbours grows with the radius included. Its smooth part shifts the band edges together with the levels, and its scatter from site to site broadens them. Carrier capture gives the charge state a finite life: a cross-section of $10^{-15}$ cm$^2$, a speed of $10^7$ cm/s and a high density of $10^{18}$ cm$^{-3}$ give a rate of $10^{10}$ s$^{-1}$, or a width $\hbar\times\text{rate}=7\times10^{-6}$ eV. A change larger than the single-neighbour shift or this width comes from the lattice. If it is frozen at the one-electron geometry $x=1$, the slopes are $0.1$ and $1.0$ eV instead of $0.3$ and $0.8$ eV. This shift of $0.2$ eV is $W/2$ and depends on the chosen coupling. The energy stays piecewise linear in both cases, but a fast vertical transition and a slow, relaxed one measure different slopes.
